# Kato's Cusp Conditions for Nuclei, Singlet Pairs and Triplet Pairs: verification in Python

```python
"""
Result under test: at a two-particle Coulomb coalescence the angular-momentum-l
part of a wavefunction is r**l * u(r), with u'(0)/u(0) = mu*q/(l+1).
mu = reduced mass, q = product of charges, r = separation (Hartree atomic units).
Nucleus-electron, l=0: -Z.  Electron pair: 1/2 for l=0 and 1/4 for l=1.

The two-electron ion N5+ (Z=7) is diagonalized without imposing any cusp.
r1, r2 = electron-nucleus distances, u12 = electron-electron distance,
lam = factor multiplying the electron repulsion (1 is the physical value).
Basis: Laguerre functions of perimetric coordinates x=r2+u12-r1,
y=r1+u12-r2, z=r1+r2-u12, which range independently from 0 to infinity.
"""
import numpy as np
import sympy as sp
from numpy.polynomial import chebyshev, laguerre, legendre
from scipy.linalg import eigh
from scipy.constants import physical_constants

Z = 7.0
ALPHA = {+1: 7.0, -1: 4.5}     # basis exponents: even and odd spatial functions
NAME = {+1: "singlet", -1: "triplet"}


def laguerre_tables(t, degree):
    """Laguerre polynomials and derivative of L(t)exp(-t/2), exponential removed."""
    value = laguerre.lagvander(t, degree)
    slope = np.zeros_like(value)
    slope[:, 1:] = -np.cumsum(value, axis=1)[:, :-1]
    return value, slope - value / 2


def index_lists(degree, parity):
    triples = [(i, j, k) for i in range(degree + 1)
               for j in range(i if parity == 1 else i + 1, degree + 1)
               for k in range(degree + 1) if i + j + k <= degree]
    return np.array(triples).T


def combine(table_x, table_y, table_z, indices, parity):
    i, j, k = indices
    return (table_x[:, i] * table_y[:, j]
            + parity * table_x[:, j] * table_y[:, i]) * table_z[:, k]


def solve_ion(degree, parity, lam=1.0):
    """Lowest S state of given exchange parity; quadrature is exact for the basis."""
    alpha = ALPHA[parity]
    nodes, weights = laguerre.laggauss(degree + 3)
    tx, ty, tz = [a.ravel() for a in np.meshgrid(nodes, nodes, nodes, indexing="ij")]
    weight = np.einsum("i,j,k->ijk", weights, weights, weights).ravel()
    x, y, z = tx / alpha, ty / alpha, tz / (2 * alpha)
    r1, r2, u12 = (y + z) / 2, (x + z) / 2, (x + y) / 2
    px, qx = laguerre_tables(tx, degree)
    py, qy = laguerre_tables(ty, degree)
    pz, qz = laguerre_tables(tz, degree)
    indices = index_lists(degree, parity)
    f = combine(px, py, pz, indices, parity)
    fx = alpha * combine(qx, py, pz, indices, parity)
    fy = alpha * combine(px, qy, pz, indices, parity)
    fz = 2 * alpha * combine(px, py, qz, indices, parity)
    f1, f2, fu = -fx + fy + fz, fx - fy + fz, fx + fy - fz

    def integral(a, factor, b):
        return a.T @ ((weight * factor)[:, None] * b)

    volume = r1 * r2 * u12
    overlap = integral(f, volume, f)
    cross = (integral(f1, r2 * (r1**2 + u12**2 - r2**2) / 2, fu)
             + integral(f2, r1 * (r2**2 + u12**2 - r1**2) / 2, fu))
    kinetic = 0.5 * (integral(f1, volume, f1) + integral(f2, volume, f2)
                     + 2 * integral(fu, volume, fu) + cross + cross.T)
    potential = integral(f, -Z * u12 * (r1 + r2) + lam * r1 * r2, f)
    hamiltonian = kinetic + potential
    energy, vector = eigh((hamiltonian + hamiltonian.T) / 2,
                          (overlap + overlap.T) / 2, subset_by_index=[0, 0])
    c = vector[:, 0]
    return {"energy": energy[0], "virial": -(c @ potential @ c) / (c @ kinetic @ c),
            "c": c, "degree": degree, "parity": parity, "indices": indices,
            "size": len(c)}


def wavefunction(state, r1, r2, u12):
    alpha, degree = ALPHA[state["parity"]], state["degree"]
    r1, r2, u12 = np.broadcast_arrays(r1, r2, u12)
    tx = alpha * (r2 + u12 - r1).ravel()
    ty = alpha * (r1 + u12 - r2).ravel()
    tz = 2 * alpha * (r1 + r2 - u12).ravel()
    tables = [laguerre.lagvander(t, degree) for t in (tx, ty, tz)]
    values = combine(*tables, state["indices"], state["parity"]) @ state["c"]
    return (values * np.exp(-(tx + ty + tz) / 2)).reshape(r1.shape)


COS, COS_WEIGHT = legendre.leggauss(16)


def at_separation(state, kind, position, r, cosine):
    """kind 'pair': position = distance of pair midpoint from nucleus;
    kind 'nucleus': position = distance of the other electron from nucleus."""
    if kind == "pair":
        base = position**2 + r**2 / 4
        shift = position * r * cosine
        return wavefunction(state, np.sqrt(base + shift), np.sqrt(base - shift), r)
    distance = np.sqrt(r**2 + position**2 - 2 * r * position * cosine)
    return wavefunction(state, r, position, distance)


def projected(state, kind, position, r, l):
    """Legendre component l of the wavefunction, divided by r**l."""
    position, r = np.broadcast_arrays(position, r)
    values = at_separation(state, kind, position[..., None], r[..., None], COS)
    legendre_l = COS if l == 1 else np.ones_like(COS)
    return (2 * l + 1) / 2 * (values @ (COS_WEIGHT * legendre_l)) / r**l


STEPS = np.arange(1, 7)
TO_POWERS = np.linalg.inv(np.vander(STEPS, 6, increasing=True).astype(float))


def extrapolate(samples, h):
    """Value and slope at zero from samples at h, 2h, ..., 6h."""
    powers = samples @ TO_POWERS.T
    return powers[..., 0], powers[..., 1] / h


H = 0.002


def local_cusp(state, kind, position, l):
    position = np.asarray(position, dtype=float)
    return extrapolate(projected(state, kind, position[..., None], H * STEPS, l), H)


def mean_cusp(state, kind, l):
    """Average of u'(0)/u(0), weighted by position**2 * u(0)**2."""
    nodes, weights = legendre.leggauss(20)
    position = 0.525 + 0.475 * nodes
    value, slope = local_cusp(state, kind, position, l)
    measure = weights * position**2
    return np.sum(measure * value * slope) / np.sum(measure * value**2)


def radial_cusp(mu, q, l, length):
    """Cusp from Chebyshev diagonalization of a Coulomb pair in a harmonic trap."""
    n = 60
    t = np.cos(np.pi * np.arange(n + 1) / n)
    c = np.ones(n + 1)
    c[0] = c[-1] = 2
    c *= (-1.0) ** np.arange(n + 1)
    difference = t[:, None] - t[None, :]
    d = np.outer(c, 1 / c) / (difference + np.eye(n + 1))
    d -= np.diag(d.sum(axis=1))
    second = (d @ d)[1:-1, 1:-1] * (2 / length)**2
    r = length * (1 + t[1:-1]) / 2
    omega = 36 / (mu * length**2)
    potential = l * (l + 1) / (2 * mu * r**2) + q / r + mu * omega**2 * r**2 / 2
    energies, vectors = np.linalg.eig(-second / (2 * mu) + np.diag(potential))
    chi = np.zeros(n + 1)
    chi[1:-1] = vectors[:, np.argmin(energies.real)].real
    coefficients = chebyshev.chebfit(t, chi, n)
    h = length / 120
    points = h * STEPS
    samples = chebyshev.chebval(2 * points / length - 1, coefficients) / points**(l + 1)
    value, slope = extrapolate(samples, h)
    return slope / value


# Kinetic energy in relative and midpoint coordinates (one Cartesian component).
a, b, rel, mid = sp.symbols("a b rel mid", real=True)
trial = sp.exp(2 * rel) * sp.sin(3 * mid) + rel**3 * mid**2
to_particles = {rel: a - b, mid: (a + b) / 2}
moved = trial.subs(to_particles)
left = (sp.diff(moved, a, 2) + sp.diff(moved, b, 2)) / 2
right = (sp.diff(trial, rel, 2) + sp.diff(trial, mid, 2) / 4).subs(to_particles)
assert abs(float((left - right).subs({a: 0.7, b: 0.2}))) < 1e-10

# The factor exp(mu*q*r) removes the Coulomb singularity from the equation.
X = sp.symbols("X0:3", real=True)
k = sp.Rational(3, 5)
radius = sp.sqrt(sum(s**2 for s in X))
phi = sp.exp(X[0]) * sp.cos(2 * X[1]) + X[0] * X[2]**3
full = sp.exp(k * radius) * phi
left = sum(sp.diff(full, s, 2) for s in X) * sp.exp(-k * radius)
right = (sum(sp.diff(phi, s, 2) for s in X)
         + 2 * k * sum(s / radius * sp.diff(phi, s) for s in X)
         + (2 * k / radius + k**2) * phi)
point = dict(zip(X, (0.3, 0.4, 0.5)))
assert abs(float((left - right).subs(point))) < 1e-10

print("N5+ nuclear charge Z =", int(Z))
print("basis exponents singlet, triplet (1/bohr):", ALPHA[1], ALPHA[-1])

print("General-l cusp from trapped pair, computed | formula (1/bohr)")
for label, mu, q, l, length in (("electron pair", 0.5, 1.0, 0, 12.0),
                                ("electron pair", 0.5, 1.0, 1, 12.0),
                                ("electron pair", 0.5, 1.0, 2, 12.0),
                                ("nucleus", 1.0, -Z, 0, 12.0 / Z),
                                ("nucleus", 1.0, -Z, 1, 12.0 / Z)):
    computed, formula = radial_cusp(mu, q, l, length), mu * q / (l + 1)
    print(f"  {label}, l={l}: {computed:.4f} | {formula:.4f}")
    assert abs(computed / formula - 1) < 2e-3

# Finite-basis error dominates the tolerances for the ion's cusp values.
PAIR_TOLERANCE = {+1: 0.02, -1: 0.0125}
best = {}
print("N5+: degree, basis size, energy (hartree), mean pair cusp (1/bohr)")
for parity in (+1, -1):
    pair_l = 0 if parity == 1 else 1
    previous = np.inf
    for degree in (6, 10, 14):
        state = solve_ion(degree, parity)
        cusp = mean_cusp(state, "pair", pair_l)
        print(f"  {NAME[parity]}: {degree}, {state['size']}, "
              f"{state['energy']:.7f}, {cusp:.5f}")
        assert state["energy"] < previous + 1e-9
        previous = state["energy"]
    best[parity] = state
    assert abs(state["virial"] - 2) < 1e-5
    assert abs(cusp - 0.5 / (pair_l + 1)) < PAIR_TOLERANCE[parity]
    print(f"  {NAME[parity]} virial ratio -V/T: {state['virial']:.7f}")

bohr_angstrom = physical_constants["Bohr radius"][0] * 1e10
nuclear = mean_cusp(best[1], "nucleus", 0)
assert abs(nuclear + Z) < 0.02 * Z
print(f"Singlet mean nuclear cusp (1/bohr): {nuclear:.4f}")
print("Exact-law slopes -Z, 1/2, 1/4 (1/angstrom): "
      + ", ".join(f"{s / bohr_angstrom:.4f}" for s in (-Z, 0.5, 0.25)))

print("Pair cusp at midpoint distance R (1/bohr): singlet, triplet")
for position in (0.1, 0.2, 0.4):
    ratios = []
    for parity, l in ((1, 0), (-1, 1)):
        value, slope = local_cusp(best[parity], "pair", position, l)
        ratios.append(slope / value)
    print(f"  R={position:.1f} bohr: {ratios[0]:.4f}, {ratios[1]:.4f}")

print("Singlet nuclear slope, other electron at 0.2 bohr (1/bohr)")
directional = []
for label, cosine in (("toward other electron", 1.0), ("away from it", -1.0)):
    samples = at_separation(best[1], "nucleus", 0.2, H * STEPS, cosine)
    value, slope = extrapolate(samples, H)
    directional.append(slope / value)
    print(f"  {label}: {directional[-1]:.4f}")
value, slope = local_cusp(best[1], "nucleus", 0.2, 0)
print(f"  spherical average: {slope / value:.4f}")
assert abs(directional[0] - directional[1]) > 0.05
assert abs(slope / value + Z) < 0.02 * Z

print("R=0.2 bohr, u(r)/u(0): singlet | 1+r/2 ; triplet | 1+r/4")
for r in (0.01, 0.02, 0.05):
    ratio = {}
    for parity, l in ((1, 0), (-1, 1)):
        value, _ = local_cusp(best[parity], "pair", 0.2, l)
        ratio[parity] = projected(best[parity], "pair", 0.2, r, l) / value
    print(f"  r={r:.2f} bohr: {ratio[1]:.5f} | {1 + r / 2:.5f} ; "
          f"{ratio[-1]:.5f} | {1 + r / 4:.5f}")

print("Scaled repulsion: energy (hartree), mean pair cusp (1/bohr)")
for parity, l in ((1, 0), (-1, 1)):
    for lam in (0.0, 2.0):
        state = solve_ion(14, parity, lam)
        cusp = mean_cusp(state, "pair", l)
        print(f"  {NAME[parity]}, lam={lam:.0f}: {state['energy']:.6f}, {cusp:.5f}")
        assert abs(cusp - lam * 0.5 / (l + 1)) < PAIR_TOLERANCE[parity]
        if lam == 0:
            independent = -Z**2 if parity == 1 else -Z**2 / 2 * (1 + 1 / 4)
            assert abs(state["energy"] - independent) < 1e-5

print("OK")
```

It prints:

```
N5+ nuclear charge Z = 7
basis exponents singlet, triplet (1/bohr): 7.0 4.5
General-l cusp from trapped pair, computed | formula (1/bohr)
  electron pair, l=0: 0.5000 | 0.5000
  electron pair, l=1: 0.2500 | 0.2500
  electron pair, l=2: 0.1667 | 0.1667
  nucleus, l=0: -6.9998 | -7.0000
  nucleus, l=1: -3.5000 | -3.5000
N5+: degree, basis size, energy (hartree), mean pair cusp (1/bohr)
  singlet: 6, 50, -44.7814404, 0.48442
  singlet: 10, 161, -44.7814449, 0.49615
  singlet: 14, 372, -44.7814451, 0.49881
  singlet virial ratio -V/T: 2.0000000
  triplet: 6, 34, -29.3573512, 0.26326
  triplet: 10, 125, -29.3576817, 0.24844
  triplet: 14, 308, -29.3576817, 0.24947
  triplet virial ratio -V/T: 2.0000000
Singlet mean nuclear cusp (1/bohr): -6.9999
Exact-law slopes -Z, 1/2, 1/4 (1/angstrom): -13.2281, 0.9449, 0.4724
Pair cusp at midpoint distance R (1/bohr): singlet, triplet
  R=0.1 bohr: 0.4993, 0.2487
  R=0.2 bohr: 0.4999, 0.2494
  R=0.4 bohr: 0.5000, 0.2499
Singlet nuclear slope, other electron at 0.2 bohr (1/bohr)
  toward other electron: -7.1945
  away from it: -6.8047
  spherical average: -6.9996
R=0.2 bohr, u(r)/u(0): singlet | 1+r/2 ; triplet | 1+r/4
  r=0.01 bohr: 1.00437 | 1.00500 ; 1.00234 | 1.00250
  r=0.02 bohr: 1.00749 | 1.01000 ; 1.00437 | 1.00500
  r=0.05 bohr: 1.00926 | 1.02500 ; 1.00854 | 1.01250
Scaled repulsion: energy (hartree), mean pair cusp (1/bohr)
  singlet, lam=0: -49.000000, -0.00000
  singlet, lam=2: -40.871131, 0.99790
  triplet, lam=0: -30.625000, 0.00000
  triplet, lam=2: -28.190565, 0.49902
OK
```
